# Static Fan Denominators and the Infrared Divergence of Polar Zero-Point Shifts: test program

```python
"""
Polar zero-point shift of a three-dimensional parabolic band minimum.
Result under test: with the phonon frequency in the Fan denominator the shift
is finite, -alpha*omega; without it the second-order sum diverges as 1/q_cut.
Hartree atomic units inside; printed values carry engineering units.
mass: band mass; omega: LO phonon energy; kappa: 1/eps_inf - 1/eps_0
p_lo = sqrt(2*mass*omega); alpha = kappa*sqrt(mass/(2*omega))
|g(q)|^2 = 2*pi*kappa*omega/(volume*q^2)
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad

pi = np.pi
HA_EV = sc.physical_constants["Hartree energy in eV"][0]
HA_MEV = 1000 * HA_EV
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
KB_HA = sc.k / sc.e / HA_EV
V_AU = sc.physical_constants["atomic unit of velocity"][0]

# Rough typical values in the regime of the GaN conduction band edge
mass, lo_mev, eps_inf, eps_0, cell_nm3 = 0.20, 92.0, 5.3, 9.5, 0.0228
omega = lo_mev / HA_MEV
kappa = 1 / eps_inf - 1 / eps_0
p_lo = np.sqrt(2 * mass * omega)
alpha = kappa * np.sqrt(mass / (2 * omega))
shift_full = -alpha * omega
edge = cell_nm3 ** (1 / 3) / BOHR_NM
q_max = (6 * pi**2) ** (1 / 3) / edge


# ---- Fan denominator from an exactly diagonalized two-mode Hamiltonian ----
def two_mode_energy(g, e, w, nmax=8):
    states = [(a, b) for a in range(nmax) for b in range(nmax)]
    index = {s: i for i, s in enumerate(states)}
    h = np.zeros((len(states), len(states)))
    for (a, b), i in index.items():
        h[i, i] = w * (a + b) + e * (a - b) ** 2
        for target, amp in (((a + 1, b), a + 1), ((a, b + 1), b + 1)):
            if target in index:
                j = index[target]
                h[i, j] = h[j, i] = g * np.sqrt(amp)
    return np.linalg.eigvalsh(h)[0]


g_test, e_test, w_test = 0.03, 0.7, 1.0
den = e_test + w_test
second = -2 / den
fourth = 4 / den**3
for s1 in (1, -1):
    for s2 in (1, -1):
        den_pair = 2 * w_test + e_test * (s1 + s2) ** 2
        fourth -= 2 / (den**2 * den_pair)
exact_two_mode = two_mode_energy(g_test, e_test, w_test)
assert abs(exact_two_mode / g_test**2 - second) < 1e-3
assert abs((exact_two_mode - second * g_test**2) / g_test**4 - fourth) < 5e-3


# ---- Frozen zero-point displacements reproduce the static denominator ----
def frozen_energy(amplitude, e):
    n = np.arange(-10, 11)
    off = np.full(len(n) - 1, amplitude)
    h = np.diag(e * n**2.0) + np.diag(off, 1) + np.diag(off, -1)
    return np.linalg.eigvalsh(h)[0]


nodes, weights = np.polynomial.laguerre.laggauss(12)
g_frozen = 0.01
frozen_mean = sum(w * frozen_energy(g_frozen * np.sqrt(t), e_test)
                  for t, w in zip(nodes, weights))
assert abs(frozen_mean / (-2 * g_frozen**2 / e_test) - 1) < 2e-3
frozen_ratio = frozen_energy(1.0, 1.0) / (-2.0)
assert frozen_ratio < 0.8


# ---- Shifts with a spherical cutoff ----
def dynamic_shift(qc, qmax=q_max):
    return 2 * shift_full / pi * (np.arctan(qmax / p_lo) - np.arctan(qc / p_lo))


def static_shift(qc, qmax=q_max):
    return 2 * shift_full / pi * p_lo * (1 / qc - 1 / qmax)


def shift_by_quadrature(qc, energy_offset):
    def integrand(log_q):
        q = np.exp(log_q)
        coupling = 2 * pi * kappa * omega / q**2
        density = 4 * pi * q**2 / (2 * pi) ** 3
        return -q * density * coupling / (q**2 / (2 * mass) + energy_offset)
    return quad(integrand, np.log(qc), np.log(q_max), epsabs=1e-13,
                epsrel=1e-10, limit=300)[0]


cut_ratios = (1.0, 0.3, 0.1, 0.03, 0.01)
for r in cut_ratios:
    qc = r * p_lo
    assert abs(shift_by_quadrature(qc, omega) / dynamic_shift(qc) - 1) < 1e-7
    assert abs(shift_by_quadrature(qc, 0.0) / static_shift(qc) - 1) < 1e-7

# ---- Lattice constants from Gaussian-damped sums ----
n1 = np.arange(-14, 15)
n2 = (n1[:, None, None]**2 + n1[None, :, None]**2 + n1[None, None, :]**2).ravel()
n2 = n2[n2 > 0].astype(float)
damp_constants = []
for s in (0.25, 0.35):
    damp = np.exp(-s * n2)
    c2 = np.sum(damp / n2) - 2 * pi**1.5 / np.sqrt(s) - s
    s4 = np.sum(damp / n2**2) + 4 * pi**1.5 * np.sqrt(s) + c2 * s + s**2 / 2
    damp_constants.append((c2, s4))
assert np.allclose(damp_constants[0], damp_constants[1], atol=1e-8)
c2, s4 = damp_constants[0]
n1 = np.arange(-50, 51)
n2 = (n1[:, None, None]**2 + n1[None, :, None]**2 + n1[None, None, :]**2).ravel()
n2 = n2[(n2 > 0) & (n2 <= 2500)].astype(float)
assert abs(np.sum(1 / n2**2) + 4 * pi / 50 - s4) < 5e-3


# ---- Explicit three-dimensional grid sums, q = 0 left out ----
def grid_shifts(n_grid, cosine_band=False):
    length = n_grid * edge
    q = 2 * pi / length * (np.arange(n_grid) - n_grid // 2)
    one = 2 * (1 - np.cos(q * edge)) / edge**2 if cosine_band else q**2
    w = (one[:, None, None] + one[None, :, None] + one[None, None, :]).ravel()
    w = np.delete(w, len(w) // 2)
    pref = -2 * pi * kappa * omega / length**3
    static = pref * np.sum(2 * mass / w**2)
    dynamic = pref * np.sum(1 / (w * (w / (2 * mass) + omega)))
    return static, dynamic


grid_sizes = (9, 17, 33, 65, 129)
grids = {n: grid_shifts(n) for n in grid_sizes}
slope = -kappa * p_lo**2 * s4 / (8 * pi**3)
length_65, length_129 = 65 * edge, 129 * edge
slope_grid = (grids[129][0] - grids[65][0]) / (length_129 - length_65)
cos_65, cos_129 = grid_shifts(65, True)[0], grid_shifts(129, True)[0]
slope_cosine = (cos_129 - cos_65) / (length_129 - length_65)
assert abs(slope_grid / slope - 1) < 1e-4
assert abs(slope_cosine / slope - 1) < 2e-3

# Add the integral outside the cubic zone to recover the infinite-q limit
zone = pi / edge


def outside_zone(kind):
    def f(v, u):
        s = np.sqrt(1 + u * u + v * v)
        x = p_lo / (zone * s)
        return (np.arctan(x) if kind == "dynamic" else x) / s**3
    return -kappa * p_lo / (4 * pi**2) * 24 * dblquad(f, 0, 1, 0, 1)[0]


gamma_error = -kappa * c2 / (2 * pi * length_129)
shift_from_grid = grids[129][1] - gamma_error + outside_zone("dynamic")
assert abs(shift_from_grid / shift_full - 1) < 1e-3
static_complete = grids[129][0] + outside_zone("static")
assert abs(static_complete / (slope * length_129) - 1) < 1e-4

cut_times_length = 8 * pi**2 / s4
qc_equal = 2 * p_lo / pi
assert abs(static_shift(qc_equal, np.inf) / shift_full - 1) < 1e-12
length_equal = cut_times_length / qc_equal

# Frozen amplitude of the lowest grid mode equals its kinetic energy
length_fail = (2 * pi**2 / mass * np.sqrt(2 * pi / (kappa * omega))) ** (2 / 3)
q_low = 2 * pi / length_fail
amplitude_low = np.sqrt(2 * pi * kappa * omega / length_fail**3) / q_low
assert abs(amplitude_low / (q_low**2 / (2 * mass)) - 1) < 1e-10

# ---- Finite temperature ----
temperature = 400.0
kt = KB_HA * temperature
n_lo = 1 / np.expm1(omega / kt)
x_max = q_max / p_lo
pv = quad(lambda x: -1 / (x + 1), 0, x_max, weight="cauchy", wvar=1.0)[0]
pv_formula = 0.5 * np.log((x_max + 1) / (x_max - 1))
assert abs(pv - pv_formula) < 1e-7
eta = 1e-3
absorb_im = quad(lambda x: eta / ((1 - x * x)**2 + eta**2), 0, 20,
                 points=[0.99, 1.0, 1.01], limit=500)[0]
assert abs(absorb_im / (pi / 2) - 1) < 5e-3
shift_hot = (1 + n_lo) * shift_full
half_width = alpha * omega * n_lo

# ---- Fourth-order coupling of the continuum model ----
mean_phonons = 2 * alpha / pi * quad(lambda x: 1 / (1 + x*x)**2, 0, np.inf)[0]
assert abs(mean_phonons - alpha / 2) < 1e-8


def fourth_order_coefficient(order):
    t, w = np.polynomial.legendre.leggauss(order)
    x = np.tan(pi / 4 * (t + 1))
    w = w * pi / 4
    a, b = x[:, None], x[None, :]
    angular = np.log1p(4 * a * b / (2 + (a - b)**2)) / (4 * a * b)
    kernel = angular * (1 + (1 + b * b) / (1 + a * a))
    return 0.5 - (2 / pi)**2 * np.sum(w[:, None] * w[None, :] * kernel)


coef4 = fourth_order_coefficient(400)
assert abs(coef4 - fourth_order_coefficient(200)) < 3e-5
shift4 = coef4 * alpha**2 * omega

# ---- Other neglected effects, sized for the same example ----
gap_ev = 3.4
gap = gap_ev / HA_EV


def kane_integrand(x):
    energy = gap / 2 * (np.sqrt(1 + 4 * omega * x * x / gap) - 1)
    return 1 / (1 + energy / omega)


kane_shift = 2 * shift_full / pi * quad(kane_integrand, 0, x_max)[0]
kane_change = kane_shift / dynamic_shift(0.0) - 1
m_par, m_perp = 0.19, 0.21


def directional_mass(u):
    return 1 / (u * u / m_par + (1 - u * u) / m_perp)


aniso_dynamic = quad(lambda u: np.sqrt(directional_mass(u) / mass), 0, 1)[0] - 1
aniso_static = quad(lambda u: directional_mass(u) / mass, 0, 1)[0] - 1
density_cm3 = 1e16
density = density_cm3 * 1e-21 * BOHR_NM**3
q_debye = np.sqrt(4 * pi * density / (eps_inf * kt))
s = q_debye / p_lo
screen_change = 2 / pi * quad(
    lambda x: x**4 / ((x*x + s*s)**2 * (1 + x*x)), 0, np.inf, limit=300)[0] - 1
n_c = 2 * (mass * kt / (2 * pi)) ** 1.5
field_scale = omega * p_lo * HA_EV / (BOHR_NM * 1e-7) / 1e6
k2_piezo, sound_km_s = 0.03, 7.0
sound = sound_km_s * 1000 / V_AU
qc_129 = cut_times_length / length_129
piezo = -2 * mass * k2_piezo * sound / (pi * eps_0) * np.log(q_max / qc_129)


def piezo_integrand(log_q):
    q = np.exp(log_q)
    coupling = 2 * pi * k2_piezo * sound / (eps_0 * q)
    return -q * 4 * pi * q**2 / (2 * pi)**3 * coupling * 2 * mass / q**2


piezo_quad = quad(piezo_integrand, np.log(qc_129), np.log(q_max),
                  epsabs=1e-14)[0]
assert abs(piezo_quad / piezo - 1) < 1e-6

# ---- Printed numbers ----
print(f"input: mass {mass:.2f} m_e, LO energy {lo_mev:.1f} meV")
print(f"input: eps_inf {eps_inf:.1f}, eps_0 {eps_0:.1f}, cell {cell_nm3:.4f} nm^3")
print(f"kappa {kappa:.5f}, alpha {alpha:.4f} (dimensionless)")
print(f"p_lo {p_lo / BOHR_NM:.4f} 1/nm, 1/p_lo {BOHR_NM / p_lo:.3f} nm")
print(f"cube edge {edge * BOHR_NM:.4f} nm, Q {q_max / BOHR_NM:.3f} 1/nm")
print(f"full shift -alpha*omega {shift_full * HA_MEV:.2f} meV")
print(f"full shift {shift_full:.6f} Ha")
print(f"shift to Q, omega kept, q_c=0: {dynamic_shift(0.) * HA_MEV:.2f} meV")
print("q_c/p_lo | omega kept (meV) | omega dropped (meV)")
for r in cut_ratios:
    qc = r * p_lo
    print(f"{r:.2f} | {dynamic_shift(qc)*HA_MEV:.2f} | {static_shift(qc)*HA_MEV:.2f}")
print(f"lattice sums: S4 {s4:.6f}, C {c2:.6f}")
print("grid N | L (nm) | omega kept (meV) | omega dropped (meV)")
for n in grid_sizes:
    st, dy = grids[n]
    print(f"{n} | {n*edge*BOHR_NM:.2f} | {dy*HA_MEV:.2f} | {st*HA_MEV:.2f}")
print(f"static slope, formula {slope * HA_MEV / BOHR_NM:.4f} meV/nm")
print(f"static slope, parabolic grid {slope_grid * HA_MEV / BOHR_NM:.4f} meV/nm")
print(f"static slope, cosine grid {slope_cosine * HA_MEV / BOHR_NM:.4f} meV/nm")
print(f"effective q_c times L {cut_times_length:.4f}")
print(f"missing q=0 error, N=129, omega kept {gamma_error * HA_MEV:.2f} meV")
print(f"grid plus corrections, omega kept {shift_from_grid * HA_MEV:.3f} meV")
print(f"accidental equality (Q infinite): L {length_equal * BOHR_NM:.2f} nm")
print(f"frozen amplitude = kinetic energy: L {length_fail * BOHR_NM:.2f} nm")
print(f"two-mode frozen energy/second order there {frozen_ratio:.3f}")
print(f"temperature {temperature:.0f} K: LO occupation {n_lo:.4f}")
print(f"static thermal factor 2n+1 {2*n_lo+1:.4f}")
print(f"hot shift, Q infinite {shift_hot*HA_MEV:.2f} meV")
print(f"hot half-width {half_width*HA_MEV:.2f} meV")
print(f"mean virtual phonon number {mean_phonons:.4f}")
print(f"fourth-order coefficient {coef4:.4f}, shift {shift4*HA_MEV:.3f} meV")
print(f"Kane band, unit overlap, cutoff Q, gap {gap_ev:.1f} eV: shift change {100*kane_change:.1f} %")
print(f"masses {m_par:.2f}/{m_perp:.2f} m_e: change, kept {100*aniso_dynamic:.2f} %")
print(f"same masses: change, dropped {100*aniso_static:.2f} %")
print(f"carriers {density_cm3:.0e} cm^-3 at {temperature:.0f} K: n/Nc {density/n_c:.4f}")
print(f"static eps_inf screening, emission term only: q_D/p_lo {s:.4f}, shift change {100*screen_change:.1f} %")
print(f"field dropping one LO energy over 1/p_lo {field_scale:.3f} MV/cm")
print(f"piezo inputs: K^2 {k2_piezo:.2f}, sound speed {sound_km_s:.1f} km/s")
print(f"zero-temperature static piezo shift at N=129 cutoff {piezo*HA_MEV:.3f} meV")
print("all assertions hold")
```

It prints:

```
input: mass 0.20 m_e, LO energy 92.0 meV
input: eps_inf 5.3, eps_0 9.5, cell 0.0228 nm^3
kappa 0.08342, alpha 0.4537 (dimensionless)
p_lo 0.6949 1/nm, 1/p_lo 1.439 nm
cube edge 0.2836 nm, Q 13.746 1/nm
full shift -alpha*omega -41.74 meV
full shift -0.001534 Ha
shift to Q, omega kept, q_c=0: -40.39 meV
q_c/p_lo | omega kept (meV) | omega dropped (meV)
1.00 | -19.53 | -25.23
0.30 | -32.65 | -87.22
0.10 | -37.75 | -264.36
0.03 | -39.60 | -884.34
0.01 | -40.13 | -2655.70
lattice sums: S4 16.532316, C -8.913633
grid N | L (nm) | omega kept (meV) | omega dropped (meV)
9 | 2.55 | -8.12 | -8.49
17 | 4.82 | -15.07 | -17.25
33 | 9.36 | -23.99 | -34.79
65 | 18.43 | -31.36 | -69.88
129 | 36.58 | -35.73 | -140.04
static slope, formula -3.8663 meV/nm
static slope, parabolic grid -3.8662 meV/nm
static slope, cosine grid -3.8669 meV/nm
effective q_c times L 4.7759
missing q=0 error, N=129, omega kept 4.66 meV
grid plus corrections, omega kept -41.769 meV
accidental equality (Q infinite): L 10.80 nm
frozen amplitude = kinetic energy: L 31.80 nm
two-mode frozen energy/second order there 0.535
temperature 400 K: LO occupation 0.0745
static thermal factor 2n+1 1.1490
hot shift, Q infinite -44.85 meV
hot half-width 3.11 meV
mean virtual phonon number 0.2268
fourth-order coefficient -0.0159, shift -0.301 meV
Kane band, unit overlap, cutoff Q, gap 3.4 eV: shift change 14.8 %
masses 0.19/0.21 m_e: change, kept 0.75 %
same masses: change, dropped 1.53 %
carriers 1e+16 cm^-3 at 400 K: n/Nc 0.0029
static eps_inf screening, emission term only: q_D/p_lo 0.0453, shift change -6.4 %
field dropping one LO energy over 1/p_lo 0.639 MV/cm
piezo inputs: K^2 0.03, sound speed 7.0 km/s
zero-temperature static piezo shift at N=129 cutoff -0.163 meV
all assertions hold
```
